# Total precursor exposure for coating a deep pore as it narrows: a program that tests the result

```python
"""Total precursor exposure for coating a deep pore as it narrows.

Result under test:
  E_total = (3/4) (S/g) sqrt(2 pi m k T) L^2 (1/d - 1/d0)
E: pressure times time at the mouth; S: molecules per wall area at saturation;
g: film thickness per cycle; m: molecular mass; L: pore depth;
d0, d: initial and final diameter. Each cycle narrows the pore by 2g.
The independent check is ballistic exchange between wall rings, floor and mouth.
In that check lengths are in diameters and impingement is in units of S.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve, toeplitz


def disc_view(x):
    """View factor between equal coaxial discs, x diameters apart."""
    return 1.0 / (np.sqrt(1.0 + x*x) + x)**2


def exchange(aspect, n):
    """View factors among n rings plus the floor, and from each to the mouth."""
    h = aspect / n
    view = disc_view(h*np.arange(n + 1))
    k = np.arange(1, n)
    row = np.empty(n)
    row[0] = 1.0 - (1.0 - view[1])/(2.0*h)
    row[1:] = (view[k - 1] - 2.0*view[k] + view[k + 1])/(4.0*h)
    factors = np.zeros((n + 1, n + 1))
    factors[:n, :n] = toeplitz(row)
    mouth = np.empty(n + 1)
    mouth[:n] = (view[:-1] - view[1:])/(4.0*h)
    mouth[n] = view[n]
    factors[:n, n] = mouth[:n][::-1]
    factors[n, :n] = 4.0*h*factors[:n, n]
    return factors, mouth


def ballistic_dose(aspect, n, sticking, coverage=0.95):
    """Mouth impingement / S that brings the floor to the given coverage."""
    factors, mouth = exchange(aspect, n)
    h = aspect / n
    floor = -np.log(1.0 - coverage)/sticking
    height = aspect - (np.arange(n) + 0.5)*h
    hits = np.append(floor + 1.5*height**2, floor)
    dose = floor + 1.5*aspect**2
    for _ in range(40):
        bare = np.exp(-sticking*hits)
        residual = hits - factors @ (hits - 1.0 + bare) - mouth*dose
        jac = np.eye(n + 1) - factors*(1.0 - sticking*bare)
        jac[:, n] = -mouth          # floor value is fixed, dose is unknown
        step = solve(jac, -residual)
        hits[:n] += step[:n]
        dose += step[n]
        if abs(step[n]) < 1e-8*dose:
            return dose
    raise RuntimeError("ballistic dose did not converge")


# Flight moments by ray geometry, angles measured from the wall normal.
m_grid = 1500
angle = (np.arange(m_grid) + 0.5)*(np.pi/2)/m_grid
theta, psi = angle[:, None], angle[None, :]
weight = 4*np.cos(theta)*np.sin(theta)/np.pi*(np.pi/2/m_grid)**2
flight = np.cos(theta)/(np.cos(theta)**2 + (np.sin(theta)*np.cos(psi))**2)
mean_flight = np.sum(weight*flight)
mean_z2 = np.sum(weight*(flight*np.sin(theta)*np.sin(psi))**2)
# midpoint rule meets an integrable singularity along the axis
assert abs(mean_flight - 1.0) < 3e-3
assert abs(mean_z2 - 2.0/3.0) < 3e-3
diffusivity = mean_z2/(2.0*mean_flight)     # in units of d * mean speed

# Disc view factor from its defining double surface integral.
for gap in (0.3, 1.0, 4.0):
    def integrand(r):
        overlap = 0.5*(np.arccos(r) - r*np.sqrt(1.0 - r*r))
        return 2*r*overlap*gap**2/(r*r + gap*gap)**2/(np.pi/4)
    assert abs(quad(integrand, 0, 1)[0] - disc_view(gap)) < 1e-7

# Direct time stepping of the coverage against the time-integrated equation.
n_small, stick_small = 60, 0.1
dose_small = ballistic_dose(10.0, n_small, stick_small)
fac, mou = exchange(10.0, n_small)


def coverage_rate(cov):
    reflect = 1.0 - stick_small*(1.0 - cov)
    impinge = solve(np.eye(n_small + 1) - fac*reflect, mou)
    return stick_small*impinge*(1.0 - cov)


cov = np.zeros(n_small + 1)
n_time = 1500
dt = dose_small/n_time
for _ in range(n_time):
    cov = cov + dt*coverage_rate(cov + 0.5*dt*coverage_rate(cov))
floor_coverage = cov[-1]
assert abs(floor_coverage - 0.95) < 1e-3

# Example: rough typical values for TiO2 from TiCl4.
nm = 1e-9
T = 473.0
L, d0, d_end, growth = 5000*nm, 100*nm, 20*nm, 0.05*nm
density = 3800.0                         # kg/m^3
mass_film = (47.867 + 2*15.999)*const.atomic_mass
mass = (47.867 + 4*35.45)*const.atomic_mass
stick = 0.01
size = 0.6*nm
pulse_pressure = 0.1*const.torr
total_pressure = 1.0*const.torr
film_units = density/mass_film
S = growth*film_units
impulse = np.sqrt(2*np.pi*mass*const.k*T)
N = int(round((d0 - d_end)/(2*growth)))
diam = d0 - 2*growth*np.arange(N)
doses = 1.5*S*impulse*(L/diam)**2
total_sum = doses.sum()
total_law = 0.75*film_units*impulse*L**2*(1/d_end - 1/d0)
lower_law = 0.75*film_units*impulse*L**2*(1/diam[-1] - 1/(d0 + 2*growth))
assert lower_law < total_sum < total_law
deficit = 1 - total_sum/total_law
deficit_formula = growth*(1/d_end + 1/d0)
assert abs(deficit/deficit_formula - 1) < 0.02
fixed_ratio = N*1.5*S*impulse*(L/d_end)**2/total_law
assert abs(fixed_ratio/(d0/d_end) - 1) < 1e-9

# Halving growth per cycle must leave the explicit total nearly unchanged.
half_diam = d0 - growth*np.arange(2*N)
half_total = np.sum(1.5*(S/2)*impulse*(L/half_diam)**2)
assert abs(half_total/total_sum - 1) < 0.003

# Ballistic doses over the aspect ratios met, relative to (3/2)(L/d)^2.
nodes = np.array([50.0, 80.0, 130.0, 250.0])
ratio = {}
for s in (1.0, stick):
    ratio[s] = np.array([ballistic_dose(a, int(round(6*a)), s)/(1.5*a*a)
                         for a in nodes])
fine = ballistic_dose(130.0, 1560, stick)/(1.5*130.0**2)
mesh_shift = fine/ratio[stick][2] - 1
assert abs(mesh_shift) < 0.01
assert abs(ratio[1.0][-1] - 1) < 0.03
assert abs(ratio[1.0][0] - 1) > 2*abs(ratio[1.0][-1] - 1)


def ballistic_excess(s, cycles):
    fit = np.polyfit(50.0/nodes, ratio[s], 3)
    factor = np.polyval(fit, 50.0*diam[:cycles]/L)
    d_stop = d0 - 2*growth*cycles
    law = 0.75*film_units*impulse*L**2*(1/d_stop - 1/d0)
    return np.sum(doses[:cycles]*factor)/law - 1


half_way = int(round((d0 - 50*nm)/(2*growth)))
excess_mid = ballistic_excess(1.0, half_way)
excess_fast = ballistic_excess(1.0, N)
excess_slow = ballistic_excess(stick, N)
assert abs(excess_mid) < 0.08 and abs(excess_fast) < 0.05

# Decay of impingement along a bare wall.
fac, mou = exchange(50.0, 300)
bare_flux = solve(np.eye(301) - fac*(1 - stick), mou)
depth = (np.arange(300) + 0.5)/6
window = (depth > 5) & (depth < 15)
decay = -1/np.polyfit(depth[window], np.log(bare_flux[:300][window]), 1)[0]
decay_law = 1/np.sqrt(3*stick)
# long axial flights correct the diffusion value at first order in d/decay
assert abs(decay/decay_law - 1) < 0.2

size_excess = np.sum(diam/(diam - size)**3)/np.sum(1/diam**2) - 1
stored = pulse_pressure/(const.k*T)*d0/(4*S)
free_path = const.k*T/(np.sqrt(2)*np.pi*size**2*total_pressure)
assert free_path > 10*d0 and stored < 0.01

torr = const.torr
print(f"Mean flight length / d: {mean_flight:.4f}")
print(f"Mean squared axial flight / d^2: {mean_z2:.4f}")
print(f"Diffusivity / (d * mean speed): {diffusivity:.4f}")
print(f"Time-stepped floor coverage (target 0.95): {floor_coverage:.5f}")
print(f"Temperature: {T:.0f} K")
print(f"Pore depth: {L/nm:.0f} nm")
print(f"Initial and final diameter: {d0/nm:.0f}, {d_end/nm:.0f} nm")
print(f"Initial and final L/d: {L/d0:.0f}, {L/d_end:.0f}")
print(f"Growth per cycle: {growth/nm:.3f} nm")
print(f"Film density: {density/1000:.2f} g/cm^3")
print(f"TiCl4 molecular mass: {mass/const.atomic_mass:.2f} u")
print(f"TiO2 units in film: {film_units*nm**3:.2f} per nm^3")
print(f"Saturation uptake S: {S*nm**2:.3f} per nm^2")
print(f"sqrt(2 pi m k T): {impulse:.4e} kg m/s")
print(f"Number of cycles: {N}")
print(f"First-cycle exposure: {doses[0]/torr:.5f} Torr s")
print(f"Last-cycle exposure: {doses[-1]/torr:.5f} Torr s")
print(f"Total, closed formula: {total_law/torr:.3f} Torr s")
print(f"Total, closed formula: {total_law:.1f} Pa s")
print(f"Total, explicit cycle sum: {total_sum/torr:.3f} Torr s")
print(f"Telescoping lower bound: {lower_law/torr:.3f} Torr s")
print(f"Deficit of sum below formula: {100*deficit:.3f} %")
print(f"Deficit from g(1/d + 1/d0): {100*deficit_formula:.3f} %")
print(f"Total with growth and uptake halved: {half_total/torr:.3f} Torr s")
print(f"Fixed final dose / adapted total: {fixed_ratio:.3f}")
print(f"Precursor pressure in pulse: {pulse_pressure/torr:.2f} Torr")
print(f"First pulse time: {doses[0]/pulse_pressure:.4f} s")
print(f"Last pulse time: {doses[-1]/pulse_pressure:.4f} s")
print(f"Total pulse time, formula: {total_law/pulse_pressure:.1f} s")
for s in (1.0, stick):
    for a, r in zip(nodes, ratio[s]):
        print(f"Ballistic/diffusion dose, s={s:.2f}, L/d={a:.0f}: {r:.4f}")
print(f"Mesh-halving shift, s=0.01, L/d=130: {100*mesh_shift:.3f} %")
print(f"Ballistic total excess, s=1, to 50 nm: {100*excess_mid:.2f} %")
print(f"Ballistic total excess, s=1, to 20 nm: {100*excess_fast:.2f} %")
print(f"Ballistic total excess, s=0.01, to 20 nm: {100*excess_slow:.2f} %")
print(f"Bare-wall decay length, ballistic, s=0.01: {decay:.3f} d")
print(f"Bare-wall decay length, 1/sqrt(3s): {decay_law:.3f} d")
print(f"Molecular diameter, rough: {size/nm:.2f} nm")
print(f"Excess from molecular size: {100*size_excess:.2f} %")
print(f"Film curvature effect g/d at end: {100*growth/d_end:.3f} %")
print(f"Stored gas / wall uptake at start: {stored:.2e}")
print(f"Total gas pressure: {total_pressure/torr:.1f} Torr")
print(f"Gas mean free path, rough: {free_path/nm:.0f} nm")
print("checks complete")
```

Running it gives:

```
Mean flight length / d: 1.0000
Mean squared axial flight / d^2: 0.6663
Diffusivity / (d * mean speed): 0.3332
Time-stepped floor coverage (target 0.95): 0.95000
Temperature: 473 K
Pore depth: 5000 nm
Initial and final diameter: 100, 20 nm
Initial and final L/d: 50, 250
Growth per cycle: 0.050 nm
Film density: 3.80 g/cm^3
TiCl4 molecular mass: 189.67 u
TiO2 units in film: 28.65 per nm^3
Saturation uptake S: 1.433 per nm^2
sqrt(2 pi m k T): 1.1368e-22 kg m/s
Number of cycles: 800
First-cycle exposure: 0.00458 Torr s
Last-cycle exposure: 0.11339 Torr s
Total, closed formula: 18.324 Torr s
Total, closed formula: 2443.0 Pa s
Total, explicit cycle sum: 18.269 Torr s
Telescoping lower bound: 18.215 Torr s
Deficit of sum below formula: 0.299 %
Deficit from g(1/d + 1/d0): 0.300 %
Total with growth and uptake halved: 18.296 Torr s
Fixed final dose / adapted total: 5.000
Precursor pressure in pulse: 0.10 Torr
First pulse time: 0.0458 s
Last pulse time: 1.1339 s
Total pulse time, formula: 183.2 s
Ballistic/diffusion dose, s=1.00, L/d=50: 1.0413
Ballistic/diffusion dose, s=1.00, L/d=80: 1.0202
Ballistic/diffusion dose, s=1.00, L/d=130: 1.0058
Ballistic/diffusion dose, s=1.00, L/d=250: 0.9935
Ballistic/diffusion dose, s=0.01, L/d=50: 1.1229
Ballistic/diffusion dose, s=0.01, L/d=80: 1.0572
Ballistic/diffusion dose, s=0.01, L/d=130: 1.0263
Ballistic/diffusion dose, s=0.01, L/d=250: 1.0083
Mesh-halving shift, s=0.01, L/d=130: 0.517 %
Ballistic total excess, s=1, to 50 nm: 2.25 %
Ballistic total excess, s=1, to 20 nm: 0.35 %
Ballistic total excess, s=0.01, to 20 nm: 2.81 %
Bare-wall decay length, ballistic, s=0.01: 5.772 d
Bare-wall decay length, 1/sqrt(3s): 5.774 d
Molecular diameter, rough: 0.60 nm
Excess from molecular size: 5.62 %
Film curvature effect g/d at end: 0.250 %
Stored gas / wall uptake at start: 3.56e-05
Total gas pressure: 1.0 Torr
Gas mean free path, rough: 30625 nm
checks complete
```
